# Mean waiting times in kinetic Monte Carlo: mean kept, variance lost: a numerical check

```python
"""
Result under test: for a fixed list of total escape rates R_j, the kinetic
Monte Carlo completion time T has mean sum(1/R_j) and variance sum(1/R_j^2).
A "mean clock" that adds 1/R_j at each step keeps the mean, with no variance.
For random paths, with A = sum(1/R_j) and V = sum(1/R_j^2) on each path,
mean T = mean A and var T = mean V + var A.  Rates must not depend on time.
Example: F2 fills a patch of equivalent sites; k is the filling rate per site,
so the total rate with n empty sites is n*k.
"""
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import minimize


def moments(times, survival):
    """Mean and variance of a positive time from its survival probability."""
    mean = simpson(survival, x=times)
    second = 2 * simpson(times * survival, x=times)
    return mean, second - mean**2


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# --- One random wait, and the wait given which event won -------------------
log_mean = quad(lambda u: -np.log(u), 0, 1)[0]
log_second = quad(lambda u: np.log(u)**2, 0, 1)[0]
assert abs(log_mean - 1) < 1e-7
assert abs(log_second - log_mean**2 - 1) < 1e-6

rate_a, rate_b = 2.0, 3.0


def density_a_wins(t):
    return rate_a * np.exp(-rate_a * t) * np.exp(-rate_b * t)


prob_a = quad(density_a_wins, 0, np.inf)[0]
wait_a = quad(lambda t: t * density_a_wins(t), 0, np.inf)[0] / prob_a
assert abs(prob_a - rate_a / (rate_a + rate_b)) < 1e-8
assert abs(wait_a - 1 / (rate_a + rate_b)) < 1e-8
print("COMPETING EVENTS")
show("Rate of event a", rate_a, "1/s", ".1f")
show("Rate of event b", rate_b, "1/s", ".1f")
show("Probability that a wins", prob_a)
show("Mean wait when a wins", wait_a, "s")

# --- Fixed unequal sequence: master equation against the sums --------------
rates = np.array([3.0, 1.0, 0.5, 2.0])
generator = np.diag(-rates) + np.diag(rates[:-1], 1)
times = np.linspace(0, 60, 6001)
propagator = expm(generator * (times[1] - times[0]))
occupation = np.array([1.0, 0.0, 0.0, 0.0])
survival = []
for _ in times:
    survival.append(occupation.sum())
    occupation = occupation @ propagator
seq_mean, seq_var = moments(times, np.array(survival))
assert abs(seq_mean - np.sum(1 / rates)) < 1e-6
assert abs(seq_var - np.sum(1 / rates**2)) < 1e-5
print("FOUR-STEP SEQUENCE")
print("Total rates (1/s):", ", ".join(f"{r:.1f}" for r in rates))
show("Mean from master equation", seq_mean, "s")
show("Variance from master equation", seq_var, "s^2")


# Smallest relative variance of a four-step sequence, by minimization
def relative_variance(log_rates):
    waits = np.exp(-log_rates)
    return np.sum(waits**2) / np.sum(waits)**2


best = minimize(relative_variance, np.log(rates))
assert abs(best.fun - 1 / len(rates)) < 1e-6
show("Smallest var/mean^2, four steps", best.fun)

# --- Random paths on a five-site ring: exact moments -----------------------
ring_rates = [1.0, 2.0, 0.5, 3.0, 1.5]
ring_size = len(ring_rates)
full = 2**ring_size - 1
ring_capture = 0.5


def ring_events(state):
    """Filling events; a neighbour may catch the second atom."""
    events = []
    for site, rate in enumerate(ring_rates):
        if state & (1 << site):
            continue
        filled = state | (1 << site)
        events.append((filled, rate * (1 - ring_capture)))
        for step in (-1, 1):
            neighbour = (site + step) % ring_size
            events.append((filled | (1 << neighbour),
                           rate * ring_capture / 2))
    return events


event_table = [ring_events(state) for state in range(full)]
matrix = np.zeros((full, full))
for state, events in enumerate(event_table):
    for new_state, rate in events:
        matrix[state, state] += rate
        if new_state != full:
            matrix[state, new_state] -= rate
first_moment = np.linalg.solve(matrix, np.ones(full))
second_moment = np.linalg.solve(matrix, 2 * first_moment)
ring_mean = first_moment[0]
ring_var = second_moment[0] - ring_mean**2

path_sums = np.zeros(4)  # probability, A, A squared, V


def follow_paths(state, probability, path_a, path_v):
    if state == full:
        path_sums[:] += probability * np.array(
            [1.0, path_a, path_a**2, path_v])
        return
    total = sum(rate for _, rate in event_table[state])
    for new_state, rate in event_table[state]:
        follow_paths(new_state, probability * rate / total,
                     path_a + 1 / total, path_v + 1 / total**2)


follow_paths(0, 1.0, 0.0, 0.0)
ring_kept = path_sums[2] - path_sums[1]**2
ring_lost = path_sums[3]
assert abs(path_sums[0] - 1) < 1e-9
assert abs(path_sums[1] - ring_mean) < 1e-9
assert abs(ring_kept + ring_lost - ring_var) < 1e-9
assert ring_kept > 1e-3
print("RANDOM PATHS, FIVE-SITE RING")
print("Site rates (1/s):", ", ".join(f"{r:.1f}" for r in ring_rates))
show("Capture probability", ring_capture, "", ".2f")
show("Mean completion time", ring_mean, "s")
show("True variance", ring_var, "s^2")
show("Variance kept by mean clock", ring_kept, "s^2")
show("Variance lost by mean clock", ring_lost, "s^2")

# --- A rate that drops with time breaks even the mean ----------------------
early_rate, late_rate, switch_time = 1.0, 0.1, 1.0


def hazard(t):
    """Integrated rate from time zero to t."""
    return (early_rate * np.minimum(t, switch_time)
            + late_rate * np.maximum(t - switch_time, 0))


long_times = np.linspace(0, 400, 40001)


def mean_wait(start):
    decay = np.exp(-(hazard(start + long_times) - hazard(start)))
    return simpson(decay, x=long_times)


two_step_survival = (np.exp(-hazard(long_times))
                     * (1 + hazard(long_times)))
switched_true = simpson(two_step_survival, x=long_times)
first_stop = mean_wait(0.0)
switched_clock = first_stop + mean_wait(first_stop)
assert abs(switched_clock - switched_true) > 1
print("TWO STEPS, RATE DROPS WITH TIME")
print(f"Rate: {early_rate:.1f} then {late_rate:.1f} 1/s, "
      f"switch at {switch_time:.1f} s")
show("True mean completion time", switched_true, "s", ".2f")
show("Mean-clock completion time", switched_clock, "s", ".2f")

# --- F2 dose on a patch of equivalent sites --------------------------------
pressure_torr, temperature = 0.1, 500.0
site_area, reaction_prob = 0.10, 1e-4   # nm^2, per hit
side = 10
sites = side * side
mass = 37.997 * const.atomic_mass
thermal = const.k * temperature
pressure = pressure_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * thermal) * 1e-18
speed_integral = quad(lambda v: v * np.exp(-v * v / 2)
                      / np.sqrt(2 * np.pi), 0, np.inf)[0]
flux_direct = (pressure / thermal * np.sqrt(thermal / mass)
               * speed_integral * 1e-18)
assert abs(flux / flux_direct - 1) < 1e-7
k = flux * site_area * reaction_prob

counts = np.arange(1, sites + 1)
mean_time = np.sum(1 / counts) / k
variance = np.sum(1 / counts**2) / k**2
spread = np.sqrt(variance)
scaled = np.linspace(0, 60, 12001)
latest_mean, latest_var = moments(
    scaled, 1 - (1 - np.exp(-scaled))**sites)
assert abs(latest_mean / k - mean_time) < 1e-6
assert abs(latest_var / k**2 - variance) < 1e-5
done_at_mean = (1 - np.exp(-k * mean_time))**sites
empty_at_mean = sites * np.exp(-k * mean_time)
time_99 = -np.log(1 - 0.99**(1 / sites)) / k

# --- Lattice simulation with both clocks -----------------------------------
rng = random.Random(20)
runs = 4000


def fill_lattice(capture):
    """One run: random clock, mean clock, accumulated variance (1/k units)."""
    empty = list(range(sites))
    place = list(range(sites))   # position in the list, or -1 when filled

    def occupy(site):
        position, last = place[site], empty[-1]
        empty[position] = last
        place[last] = position
        empty.pop()
        place[site] = -1

    clock = mean_clock = lost = 0.0
    while empty:
        n = len(empty)
        clock += rng.expovariate(n)
        mean_clock += 1 / n
        lost += 1 / n**2
        site = empty[int(rng.random() * n)]
        occupy(site)
        if capture and rng.random() < capture:
            row, column = divmod(site, side)
            dr, dc = ((0, 1), (1, 0), (0, -1), (-1, 0))[
                int(4 * rng.random())]
            neighbour = ((row + dr) % side) * side + (column + dc) % side
            if place[neighbour] >= 0:
                occupy(neighbour)
    return clock, mean_clock, lost


plain = np.array([fill_lattice(0.0) for _ in range(runs)])
kmc_time = plain[:, 0] / k
kmc_error = kmc_time.std(ddof=1) / np.sqrt(runs)
assert abs(kmc_time.mean() - mean_time) < 5 * kmc_error
# Sampling error of the variance is about 3 percent; allow five times that
assert abs(kmc_time.var(ddof=1) / variance - 1) < 0.17
assert np.ptp(plain[:, 1]) < 1e-12
assert abs(plain[0, 1] / k - mean_time) < 1e-10
for limit, expected in ((mean_time, done_at_mean), (time_99, 0.99)):
    error = np.sqrt(expected * (1 - expected) / runs)
    assert abs(np.mean(kmc_time <= limit) - expected) < 5 * error

print("F2 DOSE ON A MODEL PATCH")
show("Pressure", pressure_torr, "Torr", ".2f")
show("Temperature", temperature, "K", ".0f")
show("Site area", site_area, "nm^2", ".2f")
show("Reaction probability per hit", reaction_prob, "", ".1e")
show("Number of sites", sites, "", "d")
show("F2 flux", flux, "1/(nm^2 s)", ".3e")
show("Filling rate per site k", k, "1/s")
show("Mean completion time, both clocks", mean_time, "s")
show("True variance", variance, "s^2")
show("True standard deviation", spread, "s")
show("Relative standard deviation", 100 * spread / mean_time, "%", ".1f")
show("Last site's share of mean", 100 / k / mean_time, "%", ".1f")
show("Last site's share of variance", 100 / k**2 / variance, "%", ".1f")
show("Patches full at mean time", 100 * done_at_mean, "%", ".1f")
show("Mean empty sites at mean time", empty_at_mean)
show("Dose time for 99% full patches", time_99, "s")
show("Simulation runs", runs, "", "d")
show("Simulated mean", kmc_time.mean(), "s")
show("Standard error of simulated mean", kmc_error, "s")
show("Simulated standard deviation", kmc_time.std(ddof=1), "s")
show("Mean-clock standard deviation", np.std(plain[:, 1]) / k, "s")

# --- Neglected effects ------------------------------------------------------
capture_prob = 0.5
caught = np.array([fill_lattice(capture_prob) for _ in range(runs)])
difference = caught[:, 0] - caught[:, 1]
assert abs(difference.mean()) < 5 * difference.std() / np.sqrt(runs)
kept = caught[:, 1].var(ddof=1)
restored = kept + caught[:, 2].mean()
assert kept > 1e-4
assert abs(caught[:, 0].var(ddof=1) / restored - 1) < 0.17

barrier_spread = 0.02  # eV, standard deviation between sites
width = barrier_spread * const.e / thermal
x = np.linspace(-8, 8, 201)
weights = np.exp(-x**2 / 2)
weights /= weights.sum()
wide = np.linspace(0, 200, 10001)
site_empty = np.exp(-np.outer(wide, np.exp(width * x))) @ weights
uneven_mean, uneven_var = moments(wide, 1 - (1 - site_empty)**sites)

valve_time = 0.1  # s, exponential pressure rise
actual = scaled / k
exposure = actual - valve_time * (1 - np.exp(-actual / valve_time))
valve_mean, valve_var = moments(
    actual, 1 - (1 - np.exp(-k * exposure))**sites)

activation, temperature_error = 0.2, 5.0  # eV, K
rate_ratio = np.exp(activation * const.e / const.k
                    * (1 / temperature - 1 / (temperature + temperature_error)))
loss_barrier, attempt_rate = 2.0, 1e13    # eV, 1/s
loss_rate = attempt_rate * np.exp(-loss_barrier * const.e / thermal)
lost_sites = sites * loss_rate * mean_time

print("NEGLECTED EFFECTS (ASSUMED SIZES)")
print(f"Capture {capture_prob:.1f}: mean {caught[:, 1].mean() / k:.3f} s, "
      f"sd {np.sqrt(restored) / k:.3f} s")
show("Variance share mean clock keeps", 100 * kept / restored, "%", ".2f")
print(f"Barrier spread {barrier_spread:.2f} eV: mean "
      f"{uneven_mean / k:.3f} s, sd {np.sqrt(uneven_var) / k:.3f} s")
print(f"Valve rise {valve_time:.1f} s: mean {valve_mean:.3f} s, "
      f"sd {np.sqrt(valve_var):.3f} s")
print(f"{temperature_error:.0f} K error, {activation:.1f} eV barrier: "
      f"rate change {100 * (rate_ratio - 1):.1f} %")
print(f"Loss barrier {loss_barrier:.1f} eV, prefactor {attempt_rate:.0e} 1/s")
show("Bound F lost per patch in mean time", lost_sites, "atoms", ".1e")
print("no test failed")
```

Output:

```
COMPETING EVENTS
Rate of event a: 2.0 1/s
Rate of event b: 3.0 1/s
Probability that a wins: 0.4000
Mean wait when a wins: 0.2000 s
FOUR-STEP SEQUENCE
Total rates (1/s): 3.0, 1.0, 0.5, 2.0
Mean from master equation: 3.8333 s
Variance from master equation: 5.3611 s^2
Smallest var/mean^2, four steps: 0.2500
RANDOM PATHS, FIVE-SITE RING
Site rates (1/s): 1.0, 2.0, 0.5, 3.0, 1.5
Capture probability: 0.50
Mean completion time: 1.8462 s
True variance: 2.7394 s^2
Variance kept by mean clock: 0.6963 s^2
Variance lost by mean clock: 2.0431 s^2
TWO STEPS, RATE DROPS WITH TIME
Rate: 1.0 then 0.1 1/s, switch at 1.0 s
True mean completion time: 11.93 s
Mean-clock completion time: 14.31 s
F2 DOSE ON A MODEL PATCH
Pressure: 0.10 Torr
Temperature: 500 K
Site area: 0.10 nm^2
Reaction probability per hit: 1.0e-04
Number of sites: 100
F2 flux: 2.549e+05 1/(nm^2 s)
Filling rate per site k: 2.5485 1/s
Mean completion time, both clocks: 2.0355 s
True variance: 0.2517 s^2
True standard deviation: 0.5017 s
Relative standard deviation: 24.6 %
Last site's share of mean: 19.3 %
Last site's share of variance: 61.2 %
Patches full at mean time: 57.1 %
Mean empty sites at mean time: 0.5587
Dose time for 99% full patches: 3.6121 s
Simulation runs: 4000
Simulated mean: 2.0385 s
Standard error of simulated mean: 0.0080 s
Simulated standard deviation: 0.5080 s
Mean-clock standard deviation: 0.0000 s
NEGLECTED EFFECTS (ASSUMED SIZES)
Capture 0.5: mean 1.863 s, sd 0.501 s
Variance share mean clock keeps: 1.34 %
Barrier spread 0.02 eV: mean 3.072 s, sd 1.157 s
Valve rise 0.1 s: mean 2.135 s, sd 0.502 s
5 K error, 0.2 eV barrier: rate change 4.7 %
Loss barrier 2.0 eV, prefactor 1e+13 1/s
Bound F lost per patch in mean time: 1.4e-05 atoms
no test failed
```
